# Conductance fluctuations of a phase-coherent quasi-one-dimensional metal wire: verification in Python

```python
"""Conductance fluctuations of a phase-coherent quasi-one-dimensional metal.

Result under test: g = G/(2e^2/h) = sum of transmission eigenvalues T_n has
    var g = (2/15) * (1 - (1 + 6 s)/(1 + s)^6)  ->  2/15  for s >> 1,
for N -> infinity at fixed s, with time-reversal and spin-rotation symmetry.
N: number of channels; s: length / backscattering length;
r: reflection matrix of the wire; rho: reflection matrix of an added slice;
T_k = sum of T_n^k = Tr (1 - r r^dagger)^k; b_k = <T_k>/N at leading order.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp

rng = np.random.default_rng(20)


def variance_formula(s):
    return 2 / 15 * (1 - (1 + 6 * s) / (1 + s) ** 6)


def weak_localization(s):
    return -s**3 / (3 * (1 + s) ** 3)


# ---- Moment equations against second differences of exact composition ----
def add_slice(r, rho):
    n = len(r)
    w, u = np.linalg.eigh(np.eye(n) - rho.conj().T @ rho)
    tau = (u * np.sqrt(w)) @ u.conj().T
    return -rho.conj().T + tau @ np.linalg.solve(np.eye(n) - r @ rho, r) @ tau.T


def traces(r):
    q = np.linalg.eigvalsh(np.eye(len(r)) - r @ r.conj().T)
    return np.array([np.sum(q**k) for k in (1, 2, 3, 4)])


def observables(r):
    t = traces(r)
    return np.array([t[0], t[1], t[2], t[0] ** 2])


n_small = 4
z = rng.normal(size=(n_small, n_small)) + 1j * rng.normal(size=(n_small, n_small))
unitary = np.linalg.qr(z)[0]
start_T = np.array([0.2, 0.5, 0.7, 0.9])
r0 = (unitary * np.sqrt(1 - start_T)) @ unitary.T
step = 1e-3
generator = np.zeros(4)
for i in range(n_small):
    for j in range(i, n_small):
        # variance of the real (or imaginary) part, in units of ds/(N+1)
        part_variance = 1.0 if i == j else 0.5
        for phase in (1, 1j):
            rho = np.zeros((n_small, n_small), complex)
            rho[i, j] = rho[j, i] = step * phase
            second = (observables(add_slice(r0, rho))
                      + observables(add_slice(r0, -rho))
                      - 2 * observables(r0)) / step**2
            generator += 0.5 * part_variance * second
t1, t2, t3, t4 = traces(r0)
derived = np.array([
    -(t1**2 + t2),
    2 * (t1**2 - 2 * t1 * t2 + t2 - 2 * t3),
    3 * (2 * t1 * t2 - 2 * t1 * t3 - t2**2 + 2 * t3 - 3 * t4),
    -2 * t1 * (t1**2 + t2) + 4 * (t2 - t3)])
generator_error = np.max(np.abs(generator - derived))
assert generator_error < 1e-4


# ---- Closed forms against numerical integration of leading equations ----
def leading_equations(s, y):
    b1, b2, b3, var, shift = y
    return [-b1**2, 2 * b1**2 - 4 * b1 * b2,
            6 * b1 * b2 - 6 * b1 * b3 - 3 * b2**2,
            -4 * b1 * var + 4 * (b2 - b3),
            -2 * b1 * shift + b1**2 - b2]


s_check = np.array([0.3, 1.0, 7.5, 100.0])
sol = solve_ivp(leading_equations, (0, 100), [1, 1, 1, 0, 0],
                t_eval=s_check, rtol=1e-10, atol=1e-13)
u = 1 + s_check
closed = np.array([1 / u, 2 / (3 * u) + 1 / (3 * u**4),
                   8 / (15 * u) + 1 / (3 * u**4) - 1 / (5 * u**6) + 1 / (3 * u**7),
                   variance_formula(s_check), weak_localization(s_check)])
ode_error = np.max(np.abs(sol.y - closed))
assert sol.success and ode_error < 1e-7

# ---- Finite-N simulation: many random slices composed one after another ----
N_sim, s_sim, n_steps, n_wires = 12, 2.0, 40, 2500
ds = s_sim / n_steps
slice_reflection = ds / (1 + ds)  # mean reflection of a slice of finite length
c = slice_reflection / (N_sim + 1)
one = np.eye(N_sim)
r = np.zeros((n_wires, N_sim, N_sim), complex)
for _ in range(n_steps):
    a = rng.normal(size=r.shape) + 1j * rng.normal(size=r.shape)
    rho = (a + a.transpose(0, 2, 1)) * np.sqrt(c) / 2
    rho_dag = rho.conj()  # rho is symmetric
    x = rho_dag @ rho
    tau = one - x / 2 - x @ x / 8  # square root of 1-x; next term is negligible
    r = -rho_dag + tau @ np.linalg.solve(one - r @ rho, r) @ tau.transpose(0, 2, 1)
g_sim = N_sim - np.sum(np.abs(r) ** 2, axis=(1, 2))
mean_sim, var_sim = g_sim.mean(), g_sim.var(ddof=1)
mean_pred = N_sim / (1 + s_sim) + weak_localization(s_sim)
# sampling error of the variance is about 3 percent, plus terms of order 1/N
assert abs(mean_sim - mean_pred) < 0.06
assert abs(var_sim - variance_formula(s_sim)) < 0.02

# ---- Microscopic test: Anderson lattice strip, no isotropy assumption ----
width, length, energy, hop_y, disorder = 10, 50, 0.2, 0.7, 1.4


def lattice_conductance(flux_phase, strength, samples):
    """Recursive Green function; flux_phase is the phase per plaquette."""
    h0 = hop_y * (np.eye(width, k=1) + np.eye(width, k=-1))
    eps, modes = np.linalg.eigh(h0)
    e_long = energy - eps
    speed = np.sqrt(4 - e_long**2)  # every mode is open
    lead = (modes * ((e_long - 1j * speed) / 2)) @ modes.T
    gamma = (modes * speed) @ modes.T
    p = np.exp(1j * flux_phase * (np.arange(width) - (width - 1) / 2))
    self_energy = lead
    chain = None
    diag = np.arange(width)
    for col in range(length):
        a = np.zeros((samples, width, width), complex)
        a += energy * np.eye(width) - h0 - self_energy
        a[:, diag, diag] -= strength * (rng.random((samples, width)) - 0.5)
        if col == length - 1:
            a -= lead
        green = np.linalg.inv(a)
        chain = green if chain is None else green @ (p[:, None] * chain)
        self_energy = p[:, None] * green * p.conj()[None, :]
    return np.sum((gamma @ chain @ gamma) * chain.conj(), axis=(1, 2)).real


clean = lattice_conductance(0.0, 0.0, 1)[0]
assert abs(clean - width) < 1e-8
n_lattice = 2000
plaquette_phase = 0.1
g_lat = lattice_conductance(0.0, disorder, n_lattice)
g_flux = lattice_conductance(plaquette_phase, disorder, n_lattice)
var_lat, var_flux = g_lat.var(ddof=1), g_flux.var(ddof=1)
# loose bounds: the strip has few channels, while the formula is for many
assert abs(var_lat - 2 / 15) < 0.03
assert 0.35 < var_flux / var_lat < 0.70

# ---- Series rule for independent coherent segments ----
segments, g_segment = 10, 1000.0
rms_one = np.sqrt(2 / 15)
parts = g_segment + rms_one * rng.normal(size=(20000, segments))
rms_series = np.std(1 / np.sum(1 / parts, axis=1))
assert abs(rms_series / (rms_one * segments**-1.5) - 1) < 0.03

# ---- Worked example: copper-like line, rough typical material values ----
hbar, e, kB, me = const.hbar, const.e, const.k, const.m_e
G0 = 2 * e**2 / const.h
density, mfp = 85e27, 10e-9
W, H, L, temp = 10e-9, 10e-9, 100e-9, 0.3
kF = (3 * np.pi**2 * density) ** (1 / 3)
vF = hbar * kF / me
N = kF**2 * W * H / (4 * np.pi)
back_length = 4 * mfp / 3
s = L / back_length
drude = density * e**2 * mfp / (hbar * kF) * W * H / L
assert abs(drude / (G0 * N / s) - 1) < 1e-10
g_mean = N / (1 + s) + weak_localization(s)
var_g = variance_formula(s)
rms_g = np.sqrt(var_g)
G_mean, G_rms = G0 * g_mean, G0 * rms_g
R_mean, R_rms = 1 / G_mean, G_rms / G_mean**2
m = np.arange(1, int(kF * W / np.pi) + 2)
N_wall = np.sum((np.pi * m[:, None] / W) ** 2 + (np.pi * m[None, :] / H) ** 2 < kF**2)
D = vF * mfp / 3
E_th = hbar * D / L**2
L_johnson = (hbar**2 * D * drude * L / (2 * e**2 * kB * temp)) ** (1 / 3)
spin_flip = 1e-3
L_spin = np.sqrt(D * mfp / vF / spin_flip)
spin_ratio = (L / (np.pi * L_spin)) ** 2
B_scale = const.h / (e * L * W)
phonon_mfp = 40e-9
mfp_room = 1 / (1 / mfp + 1 / phonon_mfp)
L_room = np.sqrt(mfp_room * phonon_mfp / 3)
rms_room = np.sqrt(2 / 15) * (L_room / L) ** 1.5

print(f"Moment equations, largest deviation: {generator_error:.1e}")
print(f"Closed forms vs integration, largest deviation: {ode_error:.1e}")
print(f"Limit 2/15: {2/15:.5f}; rms: {np.sqrt(2/15):.4f} (units 2e^2/h)")
print(f"Slice simulation: N = {N_sim}, s = {s_sim:.1f}, wires = {n_wires}")
print(f"  mean g simulated {mean_sim:.3f}, formula {mean_pred:.3f}")
print(f"  var g simulated {var_sim:.4f}, formula {variance_formula(s_sim):.4f}")
print(f"Lattice: width {width}, length {length} sites, samples {n_lattice}")
print(f"  energy {energy}, transverse hop {hop_y}, disorder {disorder} (hop = 1)")
print(f"  no flux: mean g {g_lat.mean():.3f}, var g {var_lat:.4f}")
print(f"  flux phase per plaquette: {plaquette_phase} rad")
print(f"  with flux: mean g {g_flux.mean():.3f}, var g {var_flux:.4f}")
print(f"  variance ratio flux/no flux: {var_flux/var_lat:.3f}")
print(f"Line width, height, length: {W*1e9:.0f}, {H*1e9:.0f}, {L*1e9:.0f} nm")
print(f"Electron density (rough): {density*1e-27:.0f} nm^-3")
print(f"Elastic mean free path (rough): {mfp*1e9:.0f} nm")
print(f"Temperature: {temp:.1f} K")
print(f"Fermi wavenumber: {kF*1e-9:.2f} nm^-1")
print(f"Fermi velocity: {vF*1e-6:.3f} nm/fs")
print(f"Channels from area: {N:.0f}; hard-wall count: {N_wall}")
print(f"Backscattering length: {back_length*1e9:.2f} nm; s = {s:.2f}")
print(f"Conductance quantum 2e^2/h: {G0*1e6:.3f} uS")
print(f"Mean g: {g_mean:.1f}; var g: {var_g:.5f}; rms g: {rms_g:.4f}")
print(f"Mean conductance: {G_mean*1e3:.2f} mS; rms: {G_rms*1e6:.2f} uS")
print(f"Mean resistance: {R_mean:.2f} ohm; rms: {R_rms:.4f} ohm")
print(f"Relative rms fluctuation: {100*rms_g/g_mean:.3f} percent")
print(f"Localization parameter s/N: {s/N:.4f}")
print(f"Diffusion constant: {D*1e4:.1f} cm^2/s")
print(f"Thouless energy hbar D/L^2: {E_th/e*1e3:.3f} meV = {E_th/kB:.2f} K")
print(f"Thermal energy: {kB*temp/e*1e3:.4f} meV; ratio: {kB*temp/E_th:.3f}")
print(f"Johnson-noise dephasing length: {L_johnson*1e9:.0f} nm")
print(f"Spin-flip probability per collision (rough): {spin_flip:.3f}")
print(f"Spin-orbit length: {L_spin*1e9:.0f} nm")
print(f"Diffusion time L^2/(pi^2 D) over spin-flip time: {spin_ratio:.3f}")
print(f"Field for one flux quantum h/e in length x width: {B_scale:.2f} T")
print(f"300 K: phonon mean free path (rough): {phonon_mfp*1e9:.0f} nm")
print(f"300 K: total mean free path: {mfp_room*1e9:.1f} nm")
print(f"300 K: coherence length: {L_room*1e9:.1f} nm")
print(f"300 K: rms g if phase were lost only at sharp cuts (gradual loss gives several times more): {rms_room:.4f} (units 2e^2/h)")
print(f"Series rule, {segments} segments: rms {rms_series:.5f}, "
      f"rule {rms_one*segments**-1.5:.5f}")
print("OK")
```

Printed output:

```
Moment equations, largest deviation: 7.5e-06
Closed forms vs integration, largest deviation: 4.3e-12
Limit 2/15: 0.13333; rms: 0.3651 (units 2e^2/h)
Slice simulation: N = 12, s = 2.0, wires = 2500
  mean g simulated 3.886, formula 3.901
  var g simulated 0.1228, formula 0.1310
Lattice: width 10, length 50 sites, samples 2000
  energy 0.2, transverse hop 0.7, disorder 1.4 (hop = 1)
  no flux: mean g 2.585, var g 0.1493
  flux phase per plaquette: 0.1 rad
  with flux: mean g 2.670, var g 0.0957
  variance ratio flux/no flux: 0.641
Line width, height, length: 10, 10, 100 nm
Electron density (rough): 85 nm^-3
Elastic mean free path (rough): 10 nm
Temperature: 0.3 K
Fermi wavenumber: 13.60 nm^-1
Fermi velocity: 1.575 nm/fs
Channels from area: 1472; hard-wall count: 1432
Backscattering length: 13.33 nm; s = 7.50
Conductance quantum 2e^2/h: 77.481 uS
Mean g: 173.0; var g: 0.13332; rms g: 0.3651
Mean conductance: 13.40 mS; rms: 28.29 uS
Mean resistance: 74.61 ohm; rms: 0.1575 ohm
Relative rms fluctuation: 0.211 percent
Localization parameter s/N: 0.0051
Diffusion constant: 52.5 cm^2/s
Thouless energy hbar D/L^2: 0.345 meV = 4.01 K
Thermal energy: 0.0259 meV; ratio: 0.075
Johnson-noise dephasing length: 747 nm
Spin-flip probability per collision (rough): 0.001
Spin-orbit length: 183 nm
Diffusion time L^2/(pi^2 D) over spin-flip time: 0.030
Field for one flux quantum h/e in length x width: 4.14 T
300 K: phonon mean free path (rough): 40 nm
300 K: total mean free path: 8.0 nm
300 K: coherence length: 10.3 nm
300 K: rms g if phase were lost only at sharp cuts (gradual loss gives several times more): 0.0121 (units 2e^2/h)
Series rule, 10 segments: rms 0.01160, rule 0.01155
OK
```
